# Why can a barrier detector run warmer at the same dark current?

## Question

I am comparing two long-wave detectors that share the same p-type InAs/GaSb superlattice absorber. One is a standard photodiode held at 77 K. The other is a pBp device with an InAs/AlSb superlattice barrier. My notes give two dark current densities for the photodiode,

$$J_{\rm diff}=\frac{q\,n_i^2\,t}{N\tau},\qquad J_{\rm GR}=\frac{q\,n_i\,W}{2\tau},$$

and say that they cross at a temperature $T_0$. They also say that a barrier which removes $J_{\rm GR}$ gives the dark current of a diode at $T_s<T_0$ at the higher temperature $T=2T_0T_s/(T_0+T_s)$.

Is there a very small model in which I can derive all of this? And does "the dark current" there mean the whole current of the diode, or just the depletion part?

## Answer

It means the depletion part. Three energy levels and two slabs are enough to derive the rule, and the same model also gives the temperature that matches the whole current.

### The model

Energies are measured from the valence level. Each slab has

- a valence level at $0$ and a conduction level at $E_g$, each with $M$ states per volume;
- a trap level at $E_g/2$, with $N_t$ traps per volume and one state per trap.

The electron and hole densities $n$ and $p$ are small compared with $M$, so Boltzmann statistics hold for the two outer levels. In equilibrium $np=n_i^2$, with

$$n_i(T)=M\,e^{-E_g/2k_BT}.$$

A trap captures electrons and holes with the same coefficient $c$, and $\tau=1/(cN_t)$. I take $E_g$, $M$, $\tau$ and the thicknesses below as independent of temperature.

The slabs are:

1. **Absorber**, of thickness $t$ and acceptor density $N$. It is neutral, the charge on its traps is neglected, and its electrons are collected as soon as they appear. Hence $p=N$ and $n=0$.
2. **Depletion slab**, of thickness $W$. The field sweeps out both carriers, so $n=p=0$.

The photodiode has both slabs. In the pBp device the barrier passes electrons, blocks holes, takes up the whole voltage drop and generates no carriers. This device therefore has the absorber slab alone. All currents are magnitudes per area under reverse bias, and each generated pair contributes one charge $q$.

### One trap gives both currents

Let $f$ be the probability that a trap holds an electron. Detailed balance fixes both emission rates at $cn_i$, because the trap lies at mid-gap. In the steady state, electrons enter and leave the trap equally often:

$$(n+n_i)(1-f)=(p+n_i)f\quad\Rightarrow\quad f=\frac{n+n_i}{n+p+2n_i}.$$

The net generation rate is electron emission minus electron capture:

$$G=\frac{n_i f-n(1-f)}{\tau}=\frac{n_i^2-np}{\tau\,(n+p+2n_i)}.$$

Now insert the two slabs.

**Depletion slab.** With $n=p=0$ the trap is filled half of the time, and $G=n_i/(2\tau)$. Multiplying by $qW$ gives $J_{\rm GR}$. The factor 2 arises because each pair needs two emissions in succession, one of an electron and one of a hole.

**Absorber.** With $n=0$ and $p=N$,

$$G=\frac{n_i^2}{\tau\,(N+2n_i)}\;\longrightarrow\;\frac{n_i^2}{N\tau}\qquad(n_i\ll N).$$

Multiplying the limiting form by $qt$ gives $J_{\rm diff}$. The holes keep the trap nearly empty of electrons, which supplies the second factor of $n_i$.

So the activation energies are $E_g$ for $J_{\rm diff}$ and $E_g/2$ for $J_{\rm GR}$.

### The crossing

Setting $J_{\rm diff}=J_{\rm GR}$ and cancelling one factor of $n_i$ gives

$$n_i(T_0)=\frac{NW}{2t}\equiv n_0,\qquad T_0=\frac{E_g}{2k_B\ln(M/n_0)}.$$

The lifetime has dropped out. At the crossing each current equals

$$J_0=\frac{q\,N\,W^2}{4\,t\,\tau}.$$

Since $J_{\rm diff}/J_{\rm GR}=n_i/n_0$, the depletion current is the larger one below $T_0$.

### The temperature gain

Let the pBp device at $T$ carry the same current as the depletion slab of the diode at $T_s$:

$$\frac{q\,t\,n_i(T)^2}{N\tau}=\frac{q\,W\,n_i(T_s)}{2\tau}\quad\Rightarrow\quad n_i(T)^2=n_i(T_0)\,n_i(T_s).$$

The carrier density is a geometric mean. Taking the logarithm, with $\ln n_i$ linear in $1/T$, turns this into a harmonic mean of temperatures:

$$\frac1T=\frac12\left(\frac1{T_0}+\frac1{T_s}\right),\qquad T=\frac{2T_0T_s}{T_0+T_s}.$$

The gain is

$$T-T_s=\frac{T_s\,(T_0-T_s)}{T_0+T_s}.$$

It vanishes at $T_s=T_0$ and as $T_s\to0$. In between it is largest at $T_s=(\sqrt2-1)\,T_0$, where it equals $(3-2\sqrt2)\,T_0$.

### Numbers

All parameters in this table are assumed values for a model long-wave detector.

| Parameter | Assumed value |
|---|---|
| Gap $E_g$ | 120 meV |
| States per level $M$ | 2 × 10¹⁷ cm⁻³ |
| Acceptor density $N$ | 5 × 10¹⁵ cm⁻³ |
| Absorber thickness $t$ | 5000 nm |
| Depletion width $W$ | 500 nm |
| Lifetime $\tau$ | 5 × 10⁻⁸ s |

The gap corresponds to a photon wavelength $hc/E_g$ of 1.03 × 10⁴ nm. The ratio $N/M$ is 0.0250.

The crossing density is $n_0=$ 2.50 × 10¹⁴ cm⁻³, which gives $T_0=$ 104.2 K. Each current there is 0.0200 A/cm².

At 77 K the intrinsic density is 2.37 × 10¹³ cm⁻³. The two formulas from your notes then give

- $J_{\rm GR}=$ 0.00190 A/cm²,
- $J_{\rm diff}=$ 1.79 × 10⁻⁴ A/cm².

You can use the barrier in two ways:

- **Same temperature:** the pBp device at 77 K carries 0.0946 times the depletion current of the diode.
- **Same current:** the pBp device reaches that depletion current at $T=$ 88.5 K, a gain of 11.5 K.

### Matching the whole current

The rule leaves out two things: the diffusion current that the diode carries as well, and the term $2n_i$ in the absorber's denominator. The three-level model can keep both.

Write $s=n_i(T_s)$ for the diode and $b=n_i(T_f)$ for the pBp device at the matching temperature $T_f$. Equal total currents, divided by $qt/\tau$, require

$$\frac{b^2}{N+2b}=g,\qquad g=\frac{W}{2t}\,s+\frac{s^2}{N+2s}.$$

This is a quadratic equation for $b$. Its positive root gives

$$b=g+\sqrt{g^2+gN},\qquad T_f=\frac{E_g}{2k_B\ln(M/b)}.$$

To compare this with the harmonic mean $T$, write $b^2=n_0\,s\,C$. The two equations above give

$$C=\left(1+\frac{2b}{N}\right)\left(1+\frac{s/n_0}{1+2s/N}\right),\qquad \frac1{T_f}=\frac1T-\frac{k_B}{E_g}\ln C.$$

Both factors of $C$ exceed 1, so $T_f>T$: the harmonic mean underestimates the temperature at which the whole currents match. As the diode is cooled, $s$ and $b$ tend to zero, $C$ tends to 1, and the two temperatures merge.

| Diode at $T_s$ (K) | Harmonic mean $T$ (K) | Whole-current match $T_f$ (K) |
|---|---|---|
| 60 | 76.14 | 76.21 |
| 77 | 88.54 | 89.24 |
| 90 | 96.56 | 99.03 |

The crossing shifts too. With $2n_i$ kept, the absorber and depletion currents are equal at

$$n_i=\frac{NW}{2(t-W)}\qquad(t>W),$$

which lies at 105.8 K instead of 104.2 K for these parameters. For $W\ll t$ it returns to $NW/(2t)$.

A check without numbers shows why the wording matters. In the limit $n_i\ll N$, take the diode at $T_s=T_0$. Its two currents are equal, so removing one halves the total. The harmonic mean nevertheless gives $T=T_0$ and no gain, because it matches the depletion part alone.

### Comparison with the general statement

The general rule needs no traps or slabs. Suppose that two currents cross at $T_0$ with the common value $J_0$, and that their activation energies are $E_g$ and $E_g/2$:

$$J_{\rm diff}(T)=J_0\,e^{-\frac{E_g}{k_B}\left(\frac1T-\frac1{T_0}\right)},\qquad J_{\rm GR}(T)=J_0\,e^{-\frac{E_g}{2k_B}\left(\frac1T-\frac1{T_0}\right)}.$$

Setting $J_{\rm diff}(T)=J_{\rm GR}(T_s)$ gives the same harmonic mean, and $E_g$ cancels. The model reproduces these two exponentials in the limit $n_i\ll N$, and it adds the values of $T_0$ and $J_0$.

The relation $n_i(T)^2=n_i(T_0)\,n_i(T_s)$ follows from the two current formulas for any function $n_i(T)$, as long as $N$, $t$, $W$ and $\tau$ are fixed. The harmonic mean of temperatures also uses a constant $M$ and a constant $E_g$.

The model is symmetric under exchange of electrons and holes. With donors in place of acceptors, and a barrier that passes holes and blocks electrons, the same formulas describe an nBn device.